# Effective sample fraction after reweighting a learned-potential trajectory: verification in Python

```python
# Result under test: frames sampled with a learned potential U_L and
# reweighted to a reference U_R keep the effective (Kish) fraction
#     f = <w>^2 / <w^2> = exp(-s^2),   s = sigma / kT,
# when D = U_L - U_R is Gaussian with standard deviation sigma in the
# sampled ensemble. The weight of a frame is w = exp(D / kT).
# rho: correlation of an observable A with D.
# c, r: autocorrelation of A and of D between neighbouring frames.
import numpy as np
from scipy import constants, stats
from scipy.integrate import trapezoid

rng = np.random.default_rng(2024)
K_MEV = constants.k / constants.e * 1000.0   # Boltzmann constant, meV/K
T = 300.0
T_USE = 85.0 + constants.zero_Celsius
sigma = 50.0                                 # meV, whole cell
atoms = 96
frames = 20000
kT = K_MEV * T
s = sigma / kT
f = np.exp(-s**2)


def kish_from_density(x, density):
    """Effective fraction from a density of x = D/kT, by quadrature."""
    w = np.exp(x)
    norm = trapezoid(density, dx=1.0)
    first = trapezoid(w * density, dx=1.0)
    second = trapezoid(w**2 * density, dx=1.0)
    return first**2 / (norm * second)


# --- Two explicit harmonic potentials, equal stiffness, shifted minima ---
stiffness = 5000.0                           # meV/angstrom^2
shift = sigma / np.sqrt(stiffness * kT)      # angstrom
x = np.linspace(-1.5, 1.5, 30001)
U_L = 0.5 * stiffness * (x - shift)**2
U_R = 0.5 * stiffness * x**2
D = U_L - U_R


def moments(potential, temperature):
    p = np.exp(-potential / (K_MEV * temperature))
    p /= p.sum()
    mean = np.sum(p * D)
    return mean, np.sqrt(np.sum(p * (D - mean)**2))


mean_L, sd_L = moments(U_L, T)
mean_R, sd_R = moments(U_R, T)
f_harmonic = kish_from_density(D / kT, np.exp(-U_L / kT))
assert abs(sd_L - sigma) < 1e-6 and abs(sd_R - sigma) < 1e-6
assert abs(mean_R - mean_L - sigma**2 / kT) < 1e-6
assert abs(f_harmonic / f - 1) < 1e-8

kT_use = K_MEV * T_USE
f_use_fixed = np.exp(-(sigma / kT_use)**2)
f_use_scaled = np.exp(-s**2 * T / T_USE)
f_use_direct = kish_from_density(D / kT_use, np.exp(-U_L / kT_use))
assert abs(f_use_direct / f_use_scaled - 1) < 1e-8

# --- Gaussian density of D: offset and half-weight thresholds ---
z = np.linspace(-12, 16, 280001)
pz = stats.norm.pdf(z)
offset = 130.0                               # meV, must drop out
assert abs(kish_from_density((offset + sigma * z) / kT, pz) / f - 1) < 1e-8
for power in (1, 2):
    weighted = np.exp(power * s * z) * pz
    upper = weighted[z > power * s].sum() / weighted.sum()
    assert abs(upper - 0.5) < 1e-3           # grid step limits the edge
tail_w = stats.norm.sf(s)
tail_w2 = stats.norm.sf(2 * s)

# --- Observable correlated with the error ---
def correlated_fraction(strength, rho):
    return np.exp(-strength**2) / (1 + rho**2 * strength**2)


rho = 0.5
w = np.exp(s * z)
mean_A = np.sum(w * pz * rho * z) / np.sum(w * pz)
spread = (rho * z - mean_A)**2 + 1 - rho**2
loss = trapezoid(w**2 * pz * spread, z) / trapezoid(w * pz, z)**2
f_rho = correlated_fraction(s, rho)
assert abs(loss * f_rho - 1) < 1e-7

# Variance of the actual reweighted mean, independent frames, smaller s.
replicas, length = 4000, 1000
for s_test, rho_test in ((0.7, 0.0), (0.7, 0.9)):
    error = rng.standard_normal((replicas, length))
    A = rng.standard_normal((replicas, length))
    A = rho_test * error + np.sqrt(1 - rho_test**2) * A
    w = np.exp(s_test * error)
    estimate = np.sum(w * A, axis=1) / np.sum(w, axis=1)
    measured = 1 / (length * np.var(estimate))
    # about 2% replica noise plus a finite-length correction
    assert abs(measured / correlated_fraction(s_test, rho_test) - 1) < 0.10
del error, A, w

# --- Time-correlated frames, A independent of D ---
def time_fraction(strength, r, c):
    lag = np.arange(1, 401)
    pair = c**lag * np.exp(strength**2 * r**lag)
    return 1 / (np.exp(strength**2) + 2 * pair.sum())


s_test, r_test, c_test = 0.8, 0.6, 0.8
error = rng.standard_normal(replicas)
A = rng.standard_normal(replicas)
sum_w = np.zeros(replicas)
sum_wA = np.zeros(replicas)
for _ in range(length):
    w = np.exp(s_test * error)
    sum_w += w
    sum_wA += w * A
    error = (r_test * error
             + np.sqrt(1 - r_test**2) * rng.standard_normal(replicas))
    A = c_test * A + np.sqrt(1 - c_test**2) * rng.standard_normal(replicas)
f_time_measured = 1 / (length * np.var(sum_wA / sum_w))
f_time_test = time_fraction(s_test, r_test, c_test)
# about 2% replica noise plus a finite-length correction
assert abs(f_time_measured / f_time_test - 1) < 0.10

spacing, tau_D, tau_A = 1.0, 0.5, 5.0        # ps
r, c = np.exp(-spacing / tau_D), np.exp(-spacing / tau_A)
f_time = time_fraction(s, r, c)
f_time_only = time_fraction(0.0, r, c)
assert f_time > f * f_time_only

# --- Skewed error: shifted gamma distribution, same sigma ---
def skewed_fraction(strength, skew):
    shape = 4 / skew**2
    scale = strength * skew / 2
    return np.exp(shape * (np.log(1 - 2 * scale) - 2 * np.log(1 - scale)))


skew = 0.2
shape = 4 / skew**2
g = np.linspace(0.01, 600, 200001)
pg = stats.gamma.pdf(g, shape)
f_skew = {}
for sign in (1, -1):
    f_skew[sign] = skewed_fraction(s, sign * skew)
    direct = kish_from_density(sign * s * (g - shape) / np.sqrt(shape), pg)
    assert abs(direct / f_skew[sign] - 1) < 1e-6
assert f_skew[1] < f < f_skew[-1]

# --- Fraction reported by trajectories of finite length ---
reported = {}
for n, repeats in ((100, 4000), (1000, 2000), (frames, 400)):
    w = np.exp(s * rng.standard_normal((repeats, n)))
    kish = w.sum(axis=1)**2 / (n * np.sum(w**2, axis=1))
    reported[n] = (kish.mean(), kish.std())
    f_actual = 1 / np.mean(1 / kish)         # longest length kept; heavy-tailed mean, not converged
assert reported[100][0] > reported[1000][0] > reported[frames][0] > f

sigma_half = kT * np.sqrt(np.log(2))
half_shift = sigma_half / np.sqrt(stiffness * kT)
D_half = 0.5 * stiffness * (x - half_shift)**2 - U_R
f_half = kish_from_density(D_half / kT, np.exp(-(U_R + D_half) / kT))
assert abs(f_half - 0.5) < 1e-8

print(f"Temperature: {T:.0f} K")
print(f"kT: {kT:.3f} meV")
print(f"sigma, whole cell: {sigma:.1f} meV")
print(f"s = sigma/kT: {s:.4f}")
print(f"s^2: {s**2:.4f}")
print(f"Effective fraction f: {f:.5f} = {100*f:.2f} %")
print(f"1/f: {1/f:.2f} frames per effective frame")
print(f"f from two harmonic potentials: {f_harmonic:.5f}")
print(f"Harmonic test stiffness: {stiffness/1000:.1f} eV/angstrom^2")
print(f"Harmonic test shift of minimum: {shift:.4f} angstrom")
print(f"Mean of D, learned ensemble: {mean_L:.2f} meV")
print(f"Mean of D, reference ensemble: {mean_R:.2f} meV")
print(f"Shift sigma^2/kT: {sigma**2/kT:.2f} meV")
print(f"Atoms in cell: {atoms}")
print(f"sigma per atom: {sigma/atoms:.3f} meV/atom")
print(f"Stored frames: {frames}")
print(f"Effective frames, asymptotic: {frames*f:.0f}")
print(f"sigma for f = 0.5: {sigma_half:.2f} meV")
print(f"same, per atom: {sigma_half/atoms:.3f} meV/atom")
print(f"f, doubled cell, independent halves: {np.exp(-2*s**2):.2e}")
print(f"Frames carrying half of sum w: {100*tail_w:.2f} %")
print(f"Frames carrying half of sum w^2: {100*tail_w2:.4f} %")
print(f"Expected number of the latter: {frames*tail_w2:.2f}")
for n, (average, scatter) in reported.items():
    print(f"Reported f, {n} frames: {average:.4f}, scatter {scatter:.4f}")
print(f"Variance-based f, rough unconverged estimate, at {frames} frames: {f_actual:.4f}")
for factor in (0.9, 1.1):
    print(f"f at sigma {factor*sigma:.0f} meV: {np.exp(-(factor*s)**2):.4f}")
print(f"f for gamma-distributed error, skewness +{skew}: {f_skew[1]:.4f}")
print(f"f for gamma-distributed error, skewness -{skew}: {f_skew[-1]:.4f}")
print(f"f for observable with rho = {rho}: {f_rho:.4f}")
print(f"Frame spacing: {spacing:.1f} ps")
print(f"Correlation time of D: {tau_D:.1f} ps")
print(f"Correlation time of observable: {tau_A:.1f} ps")
print(f"Fraction, time correlation only: {f_time_only:.4f}")
print(f"Fraction, correlation and weights: {f_time:.4f}")
print(f"Product of separate fractions: {f*f_time_only:.4f}")
print(f"Simulation test, s {s_test}, r {r_test}, c {c_test}:")
print(f"  fraction measured {f_time_measured:.4f}, formula {f_time_test:.4f}")
print(f"Temperature of use: {T_USE:.2f} K")
print(f"f there, sigma fixed: {f_use_fixed:.4f}")
print(f"f there, sigma^2 proportional to T: {f_use_scaled:.4f}")
print("PASS")
```

Output:

```
Temperature: 300 K
kT: 25.852 meV
sigma, whole cell: 50.0 meV
s = sigma/kT: 1.9341
s^2: 3.7407
Effective fraction f: 0.02374 = 2.37 %
1/f: 42.13 frames per effective frame
f from two harmonic potentials: 0.02374
Harmonic test stiffness: 5.0 eV/angstrom^2
Harmonic test shift of minimum: 0.1391 angstrom
Mean of D, learned ensemble: -48.35 meV
Mean of D, reference ensemble: 48.35 meV
Shift sigma^2/kT: 96.70 meV
Atoms in cell: 96
sigma per atom: 0.521 meV/atom
Stored frames: 20000
Effective frames, asymptotic: 475
sigma for f = 0.5: 21.52 meV
same, per atom: 0.224 meV/atom
f, doubled cell, independent halves: 5.63e-04
Frames carrying half of sum w: 2.66 %
Frames carrying half of sum w^2: 0.0055 %
Expected number of the latter: 1.10
Reported f, 100 frames: 0.1237, scatter 0.0613
Reported f, 1000 frames: 0.0613, scatter 0.0278
Reported f, 20000 frames: 0.0346, scatter 0.0112
Variance-based f, rough unconverged estimate, at 20000 frames: 0.0287
f at sigma 45 meV: 0.0483
f at sigma 55 meV: 0.0108
f for gamma-distributed error, skewness +0.2: 0.0027
f for gamma-distributed error, skewness -0.2: 0.0698
f for observable with rho = 0.5: 0.0123
Frame spacing: 1.0 ps
Correlation time of D: 0.5 ps
Correlation time of observable: 5.0 ps
Fraction, time correlation only: 0.0997
Fraction, correlation and weights: 0.0191
Product of separate fractions: 0.0024
Simulation test, s 0.8, r 0.6, c 0.8:
  fraction measured 0.0905, formula 0.0888
Temperature of use: 358.15 K
f there, sigma fixed: 0.0725
f there, sigma^2 proportional to T: 0.0436
PASS
```
